# Interface charge and effective work function from flat-band voltage versus oxide thickness

## Question

I have three capacitors with the same metal gate, the same semiconductor and a SiO$_2$/high-k dielectric. Their equivalent oxide thicknesses are 2, 4 and 6 nm, and their flat-band voltages are $-0.35$, $-0.45$ and $-0.55$ V. I am asked for the interface charge density and the intercept.

I can draw a straight line through the points, but I am stuck on what it means. Is the charge positive or negative? Most of the physical thickness is high-k material with a relative permittivity of about 20, so should I use 20 or 3.9 to convert the slope into a charge? And is the intercept the work function of my gate?

## Answer

If all the net charge sits at the semiconductor/dielectric interface, that charge is positive and the intercept is a work function difference, not a work function. The permittivity to use is that of SiO$_2$. These answers follow from Gauss's law at flat band, the definition of equivalent oxide thickness, and the relation between the gate voltage and the Fermi levels.

### The flat-band voltage of a charged stack

Let $x$ run from the semiconductor surface, $x=0$, to the gate, $x=L$. The gate voltage $V_G$ is measured relative to the semiconductor bulk. Flat band is the condition that the electric field in the semiconductor vanishes.

Assume first that the net charge $Q$ per area sits at the semiconductor/dielectric interface, and that the dielectric holds no other net charge. Gauss's law says that the displacement $D$ jumps by $Q$ across this sheet:

$$D(0^+)-D(0^-)=Q .$$

At flat band $D(0^-)=0$, so $D=Q$ throughout the dielectric. The field in layer $j$, with physical thickness $t_j$ and permittivity $\varepsilon_j$, is $Q/\varepsilon_j$. The electrostatic potential $\phi$ therefore changes by

$$\phi(L)-\phi(0)=-\int_0^L \frac{D}{\varepsilon(x)}\,dx=-Q\sum_j\frac{t_j}{\varepsilon_j}.$$

The equivalent oxide thickness (EOT) is the thickness of SiO$_2$ that would have the same capacitance per area as the whole dielectric:

$$\frac{T}{\varepsilon_{ox}}=\sum_j\frac{t_j}{\varepsilon_j},\qquad \varepsilon_{ox}=3.9\,\varepsilon_0 .$$

Hence $\phi(L)-\phi(0)=-QT/\varepsilon_{ox}$. The high-k permittivity has already been used in converting physical thickness to EOT. Inserting 20 in place of 3.9 now would count it twice and make the charge too large by a factor $20/3.9\approx5.1$.

Next, this potential difference has to be related to the applied voltage. A voltage $V_G$ lowers the gate Fermi level relative to that of the semiconductor:

$$E_{F,m}=E_{F,s}-eV_G ,$$

where $e$ is the positive elementary charge. The local vacuum level lies above the Fermi level by the effective work function $W_{\rm eff}$ at the gate, and by $W_s$ at the semiconductor. An electron has charge $-e$, so the vacuum level changes by $-e$ times the change in potential:

$$-e[\phi(L)-\phi(0)]=(E_{F,m}+W_{\rm eff})-(E_{F,s}+W_s)=-eV_G+W_{\rm eff}-W_s .$$

Dividing by $e$ and solving for the voltage gives

$$V_{FB}=\Phi-\frac{QT}{\varepsilon_{ox}},\qquad \Phi=\frac{W_{\rm eff}-W_s}{e}. \tag{1}$$

The sign has a direct meaning. With no field in the semiconductor, the gate must carry the charge $-Q$ that balances the interface. A positive interface charge thus needs a more negative gate, and the voltage required grows with the separation. If $Q$ were zero, the line would be horizontal; if $Q$ were negative, it would rise.

### Extracting the two numbers

Write the line as $V=b+sT$. Least squares minimizes $\sum_i(V_i-b-sT_i)^2$. Setting the derivative with respect to $b$ to zero gives

$$\bar V=b+s\bar T ,$$

with bars for means. Setting the derivative with respect to $s$ to zero, and inserting this $b$, gives

$$\sum_i T_i\left[(V_i-\bar V)-s(T_i-\bar T)\right]=0 .$$

The bracket sums to zero over $i$, so $T_i$ in front of it may be replaced by $T_i-\bar T$. Therefore

$$s=\frac{\sum_i(T_i-\bar T)(V_i-\bar V)}{S},\qquad S=\sum_i(T_i-\bar T)^2,\qquad b=\bar V-s\bar T .$$

Here $\bar T=4$ nm and $\bar V=-0.45$ V. The sums are

$$S=(-2)^2+0^2+2^2=8\ \text{nm}^2,$$

$$\sum_i(T_i-\bar T)(V_i-\bar V)=(-2)(0.10)+0+(2)(-0.10)=-0.40\ \text{V nm}.$$

Thus

$$s=\frac{-0.40}{8}=-0.050\ \text{V/nm},\qquad b=-0.45+0.050\times4=-0.25\ \text{V}.$$

All three points lie on this line. Comparison with equation (1) gives $s=-Q/\varepsilon_{ox}$ and $b=\Phi$. In SI units the slope is $-5.0\times10^7$ V/m, so

$$Q=-\varepsilon_{ox}s=(3.453\times10^{-11})(5.0\times10^7)=1.73\times10^{-3}\ \text{C/m}^2 .$$

This is $1.73\times10^{-7}$ C/cm$^2$. Dividing by $e$ gives the number density

$$\boxed{\frac{Q}{e}=+1.08\times10^{12}\ \text{cm}^{-2},\qquad \Phi=-0.25\ \text{V}.}$$

At 2 nm, the charge contributes $-0.10$ V and the intercept contributes $-0.25$ V. At 6 nm, the charge contributes $-0.30$ V, which is already the larger part.

I also solved a discretized Poisson equation for a two-layer stack, using physical thicknesses and a high-k relative permittivity of 20. The gate voltage was adjusted until the semiconductor field vanished. With the $Q$ and $\Phi$ above, this returns your three voltages to within $10^{-9}$ V, whether the SiO$_2$ layer or the high-k layer is the one that grows.

### What the intercept means

The intercept does not describe a real capacitor with no dielectric. It is what remains when the distance over which the interface charge acts is extrapolated to zero. To obtain the effective work function you need $W_s$, which depends on the semiconductor and its doping. You have not given it, so I take $W_s=4.90$ eV as an illustrative value:

$$W_{\rm eff}=W_s+e\Phi=4.90-0.25=4.65\ \text{eV}.$$

The word "effective" matters because dipoles inside the stack are included. Suppose a sheet $+\sigma$ lies in the SiO$_2$, and a sheet $-\sigma$ lies a distance $d$ closer to the gate. Their extra displacement is $\sigma$ between the sheets and zero outside them. The extra potential change toward the gate is $-\sigma d/\varepsilon_{ox}$, so

$$\Delta V_{FB}=-\frac{\sigma d}{\varepsilon_{ox}} .$$

This contains no $T$. If $\sigma$ and $d$ are the same in every sample, the dipole moves the intercept and leaves the slope alone. For $\sigma/e=10^{13}$ cm$^{-2}$ and $d=0.10$ nm, the shift is $-46$ mV. The three voltages therefore cannot separate a dipole from a change in the gate metal's own work function.

### Which layer was made thicker?

This is the information I would ask for before trusting the word "interface". A SiO$_2$/high-k stack has a second interface inside it. Let $Q_1$ be the charge at the semiconductor and $Q_2$ the charge at the SiO$_2$/high-k boundary. Let their layers have equivalent thicknesses $T_{il}$ and $T_{hk}$, with $T=T_{il}+T_{hk}$.

At flat band the displacement is $Q_1$ in the SiO$_2$ interlayer and $Q_1+Q_2$ in the high-k layer. Adding the two potential changes gives

$$V_{FB}=\Phi-\frac{Q_1T_{il}+(Q_1+Q_2)T_{hk}}{\varepsilon_{ox}}
=\Phi-\frac{Q_1T+Q_2T_{hk}}{\varepsilon_{ox}} .$$

**Interlayer varied.** With $T_{hk}$ fixed, the $Q_2$ term is constant:

$$s=-\frac{Q_1}{\varepsilon_{ox}},\qquad b=\Phi-\frac{Q_2T_{hk}}{\varepsilon_{ox}} .$$

The slope gives the charge at the semiconductor, but the intercept is displaced.

**High-k layer varied.** With $T_{il}$ fixed, substitute $T_{hk}=T-T_{il}$:

$$V_{FB}=\Phi+\frac{Q_2T_{il}}{\varepsilon_{ox}}-\frac{(Q_1+Q_2)T}{\varepsilon_{ox}} .$$

Now the slope gives the sum of the two charges, and the intercept is displaced in the opposite direction.

Take $Q_2/e=5\times10^{11}$ cm$^{-2}$ and a fixed layer of 1 nm EOT. Then $Q_2$ produces 23 mV across the fixed layer. Your voltages are reproduced equally well by either of these descriptions:

- Interlayer varied: $Q_1/e=1.08\times10^{12}$ cm$^{-2}$ and $\Phi=-0.227$ V.
- High-k layer varied: $Q_1/e=5.8\times10^{11}$ cm$^{-2}$ and $\Phi=-0.273$ V.

The Poisson solution confirms both. No improvement in the voltage measurement would remove this ambiguity, because the predicted voltages are identical.

Two series, one of each kind, would help if $Q_1$, $Q_2$ and $\Phi$ are common to both. The first slope gives $Q_1$, the second gives $Q_1+Q_2$, and their difference gives $Q_2$. Either intercept can then be corrected to obtain $\Phi$, and the other one serves as a check.

### Does a straight line rule out charge in the bulk?

Not in general. Suppose the bulk charge is confined to a layer that is identical in every sample. If the layer that grows lies between this charge and the gate, the charge adds a term linear in $T$; if the growing layer lies between this charge and the semiconductor, the charge adds a constant. Either way the line stays straight. Charge spread uniformly through the growing layer does bend the line, but with three points the voltage errors can hide the bend. To estimate how much charge could be hidden, consider a single SiO$_2$ layer with uniform charge density $\rho$ in addition to $Q$. A slice at $x$ holds $\rho\,dx$ per area and lies a distance $T-x$ from the gate. By the argument used for the interface sheet, the slices together contribute

$$\Delta V_{FB}=-\frac{1}{\varepsilon_{ox}}\int_0^T\rho\,(T-x)\,dx=-\frac{\rho T^2}{2\varepsilon_{ox}} .$$

For three thicknesses $\bar T-a$, $\bar T$ and $\bar T+a$, the second difference removes the straight-line part:

$$V_1-2V_2+V_3=-\frac{\rho}{2\varepsilon_{ox}}\left[(\bar T-a)^2-2\bar T^2+(\bar T+a)^2\right]=-\frac{\rho a^2}{\varepsilon_{ox}} .$$

Your quoted voltages give zero. To see how strong that statement is, suppose that each voltage has an independent standard error $u=10$ mV. The coefficients $1,-2,1$ give the second difference a standard error $\sqrt{1+4+1}\,u=24$ mV. A bulk density that produces a curvature of this size is

$$\frac{\rho}{e}=\frac{\varepsilon_{ox}\sqrt6\,u}{e\,a^2}=1.3\times10^{18}\ \text{cm}^{-3},\qquad a=2\ \text{nm}.$$

This value is for SiO$_2$. If a high-k layer of relative permittivity 20 grows instead, its physical thickness step is $20a/3.9$, and the second difference becomes $-(20/3.9)\rho a^2/\varepsilon_{ox}$. The same curvature then needs a density smaller by the factor $20/3.9$, or $2.6\times10^{17}$ cm$^{-3}$.

The charge in the single SiO$_2$ layer would also distort the fitted line. Put $T_i=\bar T+\tau_i$ with $\tau_i=-a,0,a$, so that $T_i^2=\bar T^2+2\bar T\tau_i+\tau_i^2$. Since $\sum\tau_i=\sum\tau_i^3=0$, the line fitted to $T^2$ has slope $2\bar T$. The mean of $T^2$ is $\bar T^2+2a^2/3$, so its intercept is

$$\bar T^2+\frac{2a^2}{3}-2\bar T^2=-\bar T^2+\frac{2a^2}{3}.$$

Multiplying both by $-\rho/(2\varepsilon_{ox})$ gives the errors made by ignoring the bulk charge:

$$\Delta Q=\rho\bar T,\qquad \Delta b=\frac{\rho}{2\varepsilon_{ox}}\left(\bar T^2-\frac{2a^2}{3}\right).$$

For the SiO$_2$ density above, these are $5.3\times10^{11}$ cm$^{-2}$ in $Q/e$ and $+41$ mV in the intercept. The first is about half of the extracted charge. For a growing high-k layer on a fixed interlayer, the same steps give $\Delta Q=(20/3.9)\,\rho\,(\bar T-T_{il})$. With $T_{il}=1$ nm and $\rho/e=2.6\times10^{17}$ cm$^{-3}$ this is $4.0\times10^{11}$ cm$^{-2}$, a bias of similar size. Three points that look straight are thus weak evidence against bulk charge when the voltages are uncertain by 10 mV. A wider thickness range helps, since the curvature signal grows as $a^2$.

### Error bars if the straight-line model holds

The slope is a weighted sum of the voltages, $s=\sum_i c_iV_i$, with $c_i=(T_i-\bar T)/S$. For independent errors $u$ its variance is $u^2\sum_i c_i^2=u^2/S$. The intercept is

$$b=\sum_i\left(\frac13-\bar Tc_i\right)V_i .$$

Because $\sum_ic_i=0$, the cross term vanishes when the weights are squared and summed. The standard errors are therefore

$$u_s=\frac{u}{\sqrt S},\qquad u_b=u\sqrt{\frac13+\frac{\bar T^2}{S}} .$$

With $u=10$ mV they are 3.5 mV/nm and 15 mV. The slope error corresponds to $0.08\times10^{12}$ cm$^{-2}$, so under this assumption

$$\frac{Q}{e}=(1.08\pm0.08)\times10^{12}\ \text{cm}^{-2},\qquad \Phi=-0.250\pm0.015\ \text{V}.$$

With only these three points, the intercept is less certain than a single voltage, because it is extrapolated outside the measured range. These error bars do not include the ambiguities about where the charge sits, which can be larger.

### Two conditions to check in your data

First, make sure that your thickness really is EOT. A thickness inferred from the total capacitance can also contain a contribution from the semiconductor's charge layer. At flat band there is no voltage drop across the semiconductor, so that contribution does not belong in equation (1). If every thickness is too large by the same $\delta$, then

$$V=b+sT=(b-s\delta)+s(T+\delta).$$

The slope survives, but the apparent intercept changes by $-s\delta$. For $\delta=0.4$ nm this shift is $+20$ mV, and you would report $-0.23$ V instead of $-0.25$ V.

A common $\delta$ is itself an assumption, and often a poor one, because the semiconductor's contribution depends on how much charge it holds. In classical strong accumulation with Boltzmann statistics, the layer's capacitance is about $|Q_s|\,e/(2k_BT_{\rm abs})$, with $T_{\rm abs}$ the absolute temperature. Its charge is $|Q_s|\approx\varepsilon_{ox}V_{ox}/T$ for a voltage $V_{ox}$ across the dielectric. This gives $\delta\approx(2k_BT_{\rm abs}/eV_{ox})\,T$, which is proportional to the thickness. At 300 K and $V_{ox}\approx0.75$ V, $\delta\approx0.07\,T$. Such an offset stretches the thickness axis, so the fitted charge comes out 6 to 7% too small while the intercept hardly moves. Quantum confinement of the carriers, which this estimate omits, adds to $\delta$. An uncorrected thickness can therefore bias both the slope and the intercept.

Second, the interface charge must be the same in all samples. Here $Q$ means the net charge at flat band, including charge held in interface traps. Straightness alone does not establish that it is constant. If growth changed it as $Q(T)=Q_0+C/T$, with $C$ a constant, equation (1) would become

$$V_{FB}=\left(\Phi-\frac{C}{\varepsilon_{ox}}\right)-\frac{Q_0T}{\varepsilon_{ox}} .$$

This is still a perfect line, but its intercept is no longer $\Phi$. Samples whose interfaces were formed in the same step, with the thickness set afterwards, make the assumption of constant charge easier to defend.

For the exercise as set, the answer is the boxed pair. For a real stack, state which layer was varied along with it. The numerical output below gives the values to more digits.

## Computed results

```
Input: EOT = 2.0 nm, V_FB = -0.35 V
Input: EOT = 4.0 nm, V_FB = -0.45 V
Input: EOT = 6.0 nm, V_FB = -0.55 V
Elementary charge = 1.602177e-19 C
Vacuum permittivity = 8.854188e-12 F/m
SiO2 relative permittivity in EOT definition = 3.9
SiO2 permittivity = 3.4531e-11 F/m
Mean EOT = 4.00 nm
Mean V_FB = -0.450 V
Sum of squared EOT deviations = 8.00 nm^2
Sum of EOT-voltage deviation products = -0.400 V nm
Slope = -0.0500 V/nm = -5.0000e+07 V/m
Intercept Phi = -0.2500 V
Interface charge Q = 1.7266e-03 C/m^2 = 1.7266e-07 C/cm^2
Interface charge number Q/e = 1.0776e+12 cm^-2
Chosen semiconductor work function = 4.90 eV
Effective gate work function = 4.65 eV
High-k relative permittivity in solver = 20.0
Fixed layer EOT in each series = 1.0 nm
Largest solver-data difference = below 1e-9 V
Chosen second charge Q2/e = 5.00e+11 cm^-2
Q2 voltage across fixed layer = 23.20 mV
Interlayer varied: Q1/e = 1.0776e+12 cm^-2, Phi = -0.2268 V
High-k varied: Q1/e = 5.7764e+11 cm^-2, Phi = -0.2732 V
Dipole sheet number = 1.00e+13 cm^-2
Dipole separation = 0.10 nm
Dipole shift of intercept = -46.40 mV
Chosen standard error of each V_FB = 10.0 mV
Standard error of slope = 3.536 mV/nm
Standard error of Q/e = 7.620e+10 cm^-2
Standard error of intercept = 15.28 mV
Standard error of second difference = 24.49 mV
Bulk charge number at that curvature = 1.320e+18 cm^-3
Resulting excess in fitted Q/e = 5.279e+11 cm^-2
Resulting shift of fitted intercept = 40.82 mV
Chosen thickness offset = 0.40 nm
Intercept shift from thickness offset = 20.00 mV
```
